# Bloch Matrices of Semilocal Core Potentials: Lattice Sums, Cutoffs and Hermiticity: verification in Python

```python
# RESULT UNDER TEST
# The Bloch matrix of a short-range semilocal core potential is, per cell,
#   V_mn(k) = sum_C sum_M sum_N exp(i k.(N-M)) <chi_m^M | v_C | chi_n^N>,
# with M,N lattice vectors and C the cores of one cell. It is Hermitian
# when the retained pair set is symmetric. Cutoffs follow from exponents.
# v_C = sum c exp(-zeta r^2) O, O = 1 (kind -1) or projector P_l (kind l).
# a,b: Gaussian exponents; A,B: positions relative to a core.
# Lengths: bohr; exponents: bohr^-2; energies: hartree.
import itertools
from functools import lru_cache
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

pi = np.pi
hartree_ev = physical_constants['Hartree energy in eV'][0]
cell = np.array([[5.0, 0, 0], [0.8, 5.2, 0], [0.5, -0.6, 5.6]])
volume = abs(np.linalg.det(cell))
reciprocal = 2*pi*np.linalg.inv(cell).T
core_pos = np.array([[0, 0, 0], [0.30, 0.42, 0.55]]) @ cell
# shell: (atom, angular momentum, exponent)
shells = [(0, 0, 0.15), (0, 1, 0.40), (1, 0, 0.50)]
slices = [slice(0, 1), slice(1, 4), slice(4, 5)]
potentials = [[(-1, 3.0, 1.1), (0, 2.0, 0.4), (1, -1.2, 0.7)],
              [(-1, -1.0, 0.8), (0, 4.0, 0.9), (1, 1.5, 0.6)]]
k_frac = np.array([0.17, 0.29, -0.38])
k_general = k_frac @ reciprocal
box_n = 7


def lattice_box(n):
    return np.array(list(itertools.product(range(-n, n+1), repeat=3))) @ cell


lattice = lattice_box(box_n)
half_diag = max(np.linalg.norm(np.array(s) @ cell)/2
                for s in itertools.product((-1, 1), repeat=3))
radial_step = 0.25
r = np.arange(1, 49)*radial_step


def norm(l, a):
    return (2*a/pi)**0.75*(2*np.sqrt(a) if l == 1 else 1.0)


@lru_cache(maxsize=None)
def images(s, c, radius):
    rel = lattice + core_pos[shells[s][0]] - core_pos[c]
    keep = np.linalg.norm(rel, axis=1) <= radius
    return lattice[keep], rel[keep]


def scaled_bessel(l, x):
    # exp(-x) i_l(x) / x^l, with its power series near zero
    y = np.maximum(x, 0.02)
    large = np.sqrt(pi/(2*y))*ive(l+0.5, y)/y**l
    series = 1 + x**2/(2*(2*l+3)) + x**4/(8*(2*l+3)*(2*l+5))
    small = np.exp(-x)*series/(1, 3, 15)[l]
    return np.where(x < 0.02, small, large)


@lru_cache(maxsize=None)
def projections(s, c, radius, L):
    # real-harmonic projections: component, m, radial point, lattice image
    _, l, a = shells[s]
    _, A = images(s, c, radius)
    dist = np.linalg.norm(A, axis=1)
    x = 2*a*r[:, None]*dist
    common = 4*pi*norm(l, a)*np.exp(-a*(r[:, None]-dist)**2)
    common = common*(2*a*r[:, None])**L
    h = scaled_bessel(L, x)
    if L == 0:
        S = np.full((1, len(A)), 1/np.sqrt(4*pi))
        gradS = np.zeros((3, 1))
    else:
        S = np.sqrt(3/(4*pi))*A.T
        gradS = np.sqrt(3/(4*pi))*np.eye(3)
    if l == 0:
        return np.array([[common*h*S[m] for m in range(2*L+1)]])
    radial = -2*a*h + (2*a*r[:, None])**2*scaled_bessel(L+1, x)
    return np.array([[common/(2*a)*(radial*A[:, i]*S[m] + h*gradS[i, m])
                      for m in range(2*L+1)] for i in range(3)])


def local_pairs(s1, A, s2, B, zeta):
    _, l1, a = shells[s1]
    _, l2, b = shells[s2]
    p = a+b+zeta
    P = (a*A[:, None]+b*B[None])/p
    expo = (a*np.sum(A*A, axis=1)[:, None] + b*np.sum(B*B, axis=1)[None]
            - p*np.sum(P*P, axis=2))
    g = norm(l1, a)*norm(l2, b)*(pi/p)**1.5*np.exp(-expo)
    out = np.empty((2*l1+1, 2*l2+1, len(A), len(B)))
    for i in range(2*l1+1):
        left = P[:, :, i]-A[:, None, i] if l1 else 1.0
        for j in range(2*l2+1):
            right = P[:, :, j]-B[None, :, j] if l2 else 1.0
            extra = 1/(2*p) if l1 and l2 and i == j else 0.0
            out[i, j] = g*(left*right+extra)
    return out


def assemble(k, ket_radii, bra_radii=None, bra_sign=-1, kinds=(-1, 0, 1),
             cores=(0, 1), overlap_cut=0.0):
    bra_radii = ket_radii if bra_radii is None else bra_radii
    V = np.zeros((5, 5), complex)
    for c in cores:
        for s1 in range(3):
            R1 = bra_radii[s1][c]
            M, A = images(s1, c, R1)
            bra = np.exp(1j*bra_sign*(M @ k))
            for s2 in range(3):
                R2 = ket_radii[s2][c]
                N, B = images(s2, c, R2)
                ket = np.exp(1j*(N @ k))
                J = 0.0
                for kind, strength, zeta in potentials[c]:
                    if kind not in kinds:
                        continue
                    if kind == -1:
                        block = local_pairs(s1, A, s2, B, zeta)
                    else:
                        F = projections(s1, c, R1, kind)
                        G = projections(s2, c, R2, kind)
                        w = radial_step*r**2*np.exp(-zeta*r**2)
                        F = (F*w[:, None]).reshape(F.shape[0], -1, len(A))
                        G = G.reshape(G.shape[0], -1, len(B))
                        block = np.tensordot(F, G, axes=(1, 1))
                        block = block.transpose(0, 2, 1, 3)
                    J = J+strength*block
                if overlap_cut:
                    a, b = shells[s1][2], shells[s2][2]
                    sep2 = np.sum((A[:, None]-B[None])**2, axis=2)
                    J = J*(np.exp(-a*b/(a+b)*sep2) >= overlap_cut)
                V[slices[s1], slices[s2]] += (J @ ket) @ bra
    return V


def factorized_semilocal(k, radii):
    V = np.zeros((5, 5), complex)
    for c in range(2):
        for kind, strength, zeta in potentials[c]:
            if kind < 0:
                continue
            F = np.concatenate([
                projections(s, c, radii[s][c], kind)
                @ np.exp(1j*(images(s, c, radii[s][c])[0] @ k))
                for s in range(3)])
            w = strength*radial_step*r**2*np.exp(-zeta*r**2)
            V += np.einsum('imr,r,jmr->ij', F.conj(), w, F)
    return V


def plane_wave_matrix(k, kmax):
    # reciprocal-space double sum, independent of real-space projections
    n = int(np.ceil(kmax*np.max(np.linalg.norm(cell, axis=1))/(2*pi)))+2
    ints = np.array(list(itertools.product(range(-n, n+1), repeat=3)))
    K = ints @ reciprocal+k
    K = K[np.linalg.norm(K, axis=1) < kmax]
    size = np.linalg.norm(K, axis=1)
    f = []
    for atom, l, a in shells:
        base = norm(l, a)*(pi/a)**1.5*np.exp(-size**2/(4*a))
        base = base*np.exp(-1j*(K @ core_pos[atom]))
        f += [base] if l == 0 else [-1j*K[:, i]/(2*a)*base for i in range(3)]
    f = np.array(f)
    dot = K @ K.T
    kk = size[:, None]*size
    V = np.zeros((5, 5), complex)
    for c in range(2):
        operator = np.zeros_like(dot)
        for kind, strength, zeta in potentials[c]:
            if kind == -1:
                q2 = size[:, None]**2+size**2-2*dot
                term = (pi/zeta)**1.5*np.exp(-q2/(4*zeta))
            else:
                x = kk/(2*zeta)
                e = np.exp(-2*x)
                if kind == 0:
                    bessel, legendre = (1-e)/(2*x), 1.0
                else:
                    bessel = (x*(1+e)-(1-e))/(2*x*x)
                    legendre = dot/kk
                term = (4*pi*(2*kind+1)*legendre*np.sqrt(pi)/(4*zeta**1.5)
                        * np.exp(-(size[:, None]-size)**2/(4*zeta))*bessel)
            operator += strength*term
        shifted = f*np.exp(1j*(K @ core_pos[c]))
        V += shifted.conj() @ operator @ shifted.T/volume**2
    return V, len(K)


def envelope(s, zeta, t):
    _, l, a = shells[s]
    p = 2*a+zeta
    value = (2*a/p)**0.75*np.exp(-a*zeta*t*t/p)
    return value*(2*np.sqrt(a)*(1/np.sqrt(2*p)+zeta*t/p) if l else 1.0)


def tail_bound(s, zeta, R):
    a = shells[s][2]
    gamma = a*zeta/(2*a+zeta)
    d = half_diag
    gR = envelope(s, zeta, R)
    integral = quad(lambda t: envelope(s, zeta, t)/gR*(t+d)**2,
                    R, R+40/(2*gamma*R), limit=200)[0]
    return 4*pi/volume*gR*(((R+d)**3-(R-d)**3)/3+integral)


def p0_pair(a, b, zeta, A, B):
    # closed s-s integral of exp(-zeta r^2) P_0
    p = a+b+zeta
    base = -a*A*A-b*B*B
    pref = norm(0, a)*norm(0, b)*pi**1.5/(4*a*b*A*B*np.sqrt(p))
    return pref*(np.exp(base+(a*A+b*B)**2/p)-np.exp(base+(a*A-b*B)**2/p))


def defect(V):
    return np.max(abs(V-V.conj().T))


zeta_min = [min(t[2] for t in terms) for terms in potentials]
strength_sum = [sum(abs(t[1]) for t in terms) for terms in potentials]
reference, n_waves = plane_wave_matrix(k_general, 7.5)
smaller_reference, _ = plane_wave_matrix(k_general, 6.8)
pw_change = np.max(abs(reference-smaller_reference))
assert pw_change < 1e-8

# Cutoffs, explicit tails, and rigorous matrix error bounds.
table = []
spacing = 2*pi/np.max(np.linalg.norm(reciprocal, axis=1))
for tau in (1e-3, 1e-5, 1e-7, 1e-9):
    radii = [[brentq(lambda R: np.log(tail_bound(s, zeta_min[c], R)/tau),
                     half_diag, 40.0) for c in range(2)] for s in range(3)]
    assert np.max(radii)/spacing+1 < box_n
    bound = np.zeros((5, 5))
    for c in range(2):
        Q = []
        for s in range(3):
            rel = lattice+core_pos[shells[s][0]]-core_pos[c]
            dist = np.linalg.norm(rel, axis=1)
            q = envelope(s, zeta_min[c], dist)
            assert np.sum(q[dist > radii[s][c]]) <= tau
            Q += [np.sum(q[dist <= radii[s][c]])+tau]*(2*shells[s][1]+1)
        Q = np.array(Q)
        bound += strength_sum[c]*tau*(Q[:, None]+Q)
    V = assemble(k_general, radii)
    error = abs(V-reference)
    assert np.all(error <= bound)
    assert defect(V) < 1e-12
    table.append((tau, np.min(radii), np.max(radii), error.max(), bound.max()))
assert table[-1][3] < 1e-9

# Symmetries at other k and equality of pair and factorized assembly.
rng = np.random.default_rng(4)
max_defect = defect(V)
for _ in range(3):
    k = rng.uniform(-0.5, 0.5, 3) @ reciprocal
    max_defect = max(max_defect, defect(assemble(k, radii)))
assert max_defect < 1e-12
assert np.allclose(assemble(-k_general, radii), V.conj(), atol=1e-11, rtol=0)
assert np.allclose(assemble(k_general+reciprocal[0], radii), V,
                   atol=1e-11, rtol=0)
semi = assemble(k_general, radii, kinds=(0, 1))
factor_error = np.max(abs(semi-factorized_semilocal(k_general, radii)))
assert factor_error < 1e-11

# Home-cell sum over moving cores, against the sum about a fixed core.
kets = lattice_box(6)
phases = np.exp(1j*(kets @ k_general))
home_sum = 0j
strength, zeta = potentials[0][1][1:]
for T in lattice_box(3):
    A = np.linalg.norm(core_pos[1]-core_pos[0]-T)
    B = np.linalg.norm(core_pos[1]+kets-core_pos[0]-T, axis=1)
    home_sum += strength*np.sum(phases*p0_pair(0.5, 0.5, zeta, A, B))
core_sum = assemble(k_general, radii, kinds=(0,), cores=(0,))[4, 4]
home_error = abs(home_sum-core_sum)
assert home_error < 1e-9

# Closed s-s formula against direct angular and radial quadrature.
u, wu = np.polynomial.legendre.leggauss(80)
x, wx = np.polynomial.legendre.leggauss(180)
rq, wr = 7*(x+1), 7*wx


def direct_projection(a, A):
    values = np.exp(-a*(rq[:, None]**2+A*A-2*A*rq[:, None]*u))
    return norm(0, a)*2*pi/np.sqrt(4*pi)*(values @ wu)


direct = np.sum(wr*rq**2*np.exp(-0.4*rq**2)
                * direct_projection(0.15, 2.3)*direct_projection(0.5, 3.1))
assert np.isclose(direct, p0_pair(0.15, 0.5, 0.4, 2.3, 3.1), rtol=1e-10)

# Sharp one-sided decay after optimizing the partner distance.
peaks = []
for A in (12.0, 16.0):
    B = np.linspace(0.5, A, 6001)
    peaks.append(np.max(A*B*p0_pair(0.15, 0.5, 0.4, A, B)))
slope = -np.log(peaks[1]/peaks[0])/(16**2-12**2)
sharp = 0.15*0.4/(0.15+0.4)
assert abs(slope-sharp) < 1e-5

# Deliberately faulty assemblies.
short = [[6.0, 6.0] for _ in range(3)]
V_short = assemble(k_general, short)
short_error = np.max(abs(V_short-reference))
assert defect(V_short) < 1e-12 and short_error > 1e-4
unequal_defect = defect(assemble(k_general, radii, bra_radii=short))
assert unequal_defect > 1e-4
wrong = [defect(assemble(k, radii, bra_sign=1))
         for k in (np.zeros(3), reciprocal[0]/2, k_general)]
assert max(wrong[:2]) < 1e-11 and wrong[2] > 1e-3
screen = 1e-8
local_loss = np.max(abs(
    assemble(k_general, radii, kinds=(-1,), overlap_cut=screen)
    - assemble(k_general, radii, kinds=(-1,))))
semi_loss = np.max(abs(
    assemble(k_general, radii, kinds=(0, 1), overlap_cut=screen)-semi))
assert local_loss < 1e-6 and semi_loss > 1e-5

# Equal s functions at opposite sides of one core.
D = 4.0
above, below = np.array([[0, 0, D]]), np.array([[0, 0, -D]])
pair_overlap = local_pairs(2, above, 2, below, 0.0)[0, 0, 0, 0]
pair_local = local_pairs(2, above, 2, below, 0.4)[0, 0, 0, 0]
pair_semi = p0_pair(0.5, 0.5, 0.4, D, D)
assert pair_semi > 100*pair_local

for i, vector in enumerate(cell):
    print(f'cell vector {i+1} (bohr):', vector)
print(f'cell volume (bohr^3): {volume:.3f}')
print(f'half longest cell diagonal d (bohr): {half_diag:.4f}')
print('core 2 position (bohr):', np.round(core_pos[1], 4))
print('k in reciprocal-vector fractions:', k_frac)
for s, (atom, l, a) in enumerate(shells):
    print(f'shell {s+1}: atom {atom+1}, l={l}, exponent {a:.2f} bohr^-2')
for c, terms in enumerate(potentials):
    for kind, strength, zeta in terms:
        name = 'local' if kind < 0 else f'P_{kind}'
        print(f'core {c+1} {name}: c={strength:.1f} hartree, '
              f'zeta={zeta:.1f} bohr^-2')
print('tau (dimensionless) | min R, max R (bohr) | error, bound (hartree)')
for tau, rmin, rmax, err, bnd in table:
    print(f'{tau:.0e} | {rmin:.3f}, {rmax:.3f} | {err:.2e}, {bnd:.2e}')
print('Below: cutoffs and image counts at the smallest tau')
for s in range(3):
    for c in range(2):
        count = len(images(s, c, radii[s][c])[0])
        print(f'shell {s+1}, core {c+1}: R={radii[s][c]:.3f} bohr, '
              f'images={count}, same-shell pairs={count**2}')
print(f'plane waves: {n_waves}; cutoff-change {pw_change:.2e} hartree')
for i, j in ((0, 0), (0, 4), (1, 4), (4, 4)):
    z = V[i, j]
    print(f'V[{i+1},{j+1}] (hartree): {z.real:.8f} {z.imag:+.8f} i')
z = V[0, 4]*hartree_ev
print(f'V[1,5] (eV): {z.real:.6f} {z.imag:+.6f} i')
print(f'largest correct Hermiticity defect (hartree): {max_defect:.2e}')
print(f'pair minus factorized sum (hartree): {factor_error:.2e}')
print(f'home-cell minus core-centred sum (hartree): {home_error:.2e}')
print(f'6-bohr symmetric cutoff: error {short_error:.3e} hartree, '
      f'defect {defect(V_short):.2e} hartree')
print(f'6-bohr bra, full ket: defect {unequal_defect:.3e} hartree')
print('wrong bra phase, defect at Gamma, b1/2, general k (hartree):',
      ' '.join(f'{v:.2e}' for v in wrong))
print(f'overlap exponential-factor screen {screen:.0e}: local loss {local_loss:.2e}, '
      f'semilocal loss {semi_loss:.2e} hartree')
print(f'opposite s pair: a=b=0.5, zeta=0.4 bohr^-2, D={D:.1f} bohr')
print(f'pair overlap (dimensionless): {pair_overlap:.3e}')
print(f'pair local, P_0 at c=1 hartree (hartree): '
      f'{pair_local:.3e}, {pair_semi:.3e}')
print(f'one-sided decay, a=0.15, zeta=0.4: measured {slope:.6f}, '
      f'formula {sharp:.6f} bohr^-2')
print('success')
```

It prints:

```
cell vector 1 (bohr): [5. 0. 0.]
cell vector 2 (bohr): [0.8 5.2 0. ]
cell vector 3 (bohr): [ 0.5 -0.6  5.6]
cell volume (bohr^3): 145.600
half longest cell diagonal d (bohr): 4.8242
core 2 position (bohr): [2.111 1.854 3.08 ]
k in reciprocal-vector fractions: [ 0.17  0.29 -0.38]
shell 1: atom 1, l=0, exponent 0.15 bohr^-2
shell 2: atom 1, l=1, exponent 0.40 bohr^-2
shell 3: atom 2, l=0, exponent 0.50 bohr^-2
core 1 local: c=3.0 hartree, zeta=1.1 bohr^-2
core 1 P_0: c=2.0 hartree, zeta=0.4 bohr^-2
core 1 P_1: c=-1.2 hartree, zeta=0.7 bohr^-2
core 2 local: c=-1.0 hartree, zeta=0.8 bohr^-2
core 2 P_0: c=4.0 hartree, zeta=0.9 bohr^-2
core 2 P_1: c=1.5 hartree, zeta=0.6 bohr^-2
tau (dimensionless) | min R, max R (bohr) | error, bound (hartree)
1e-03 | 7.527, 11.385 | 3.75e-07, 1.92e-02
1e-05 | 9.106, 13.681 | 2.25e-09, 1.92e-04
1e-07 | 10.429, 15.611 | 6.18e-12, 1.92e-06
1e-09 | 11.591, 17.312 | 2.36e-14, 1.92e-08
Below: cutoffs and image counts at the smallest tau
shell 1, core 1: R=17.312 bohr, images=157, same-shell pairs=24649
shell 1, core 2: R=15.917 bohr, images=119, same-shell pairs=14161
shell 2, core 1: R=14.382 bohr, images=85, same-shell pairs=7225
shell 2, core 2: R=12.622 bohr, images=55, same-shell pairs=3025
shell 3, core 1: R=13.377 bohr, images=67, same-shell pairs=4489
shell 3, core 2: R=11.591 bohr, images=43, same-shell pairs=1849
plane waves: 1035; cutoff-change 4.19e-13 hartree
V[1,1] (hartree): 0.88655089 +0.00000000 i
V[1,5] (hartree): 0.10107027 +0.07886943 i
V[2,5] (hartree): 0.00111780 +0.01705636 i
V[5,5] (hartree): 1.11661055 -0.00000000 i
V[1,5] (eV): 2.750262 +2.146146 i
largest correct Hermiticity defect (hartree): 9.80e-17
pair minus factorized sum (hartree): 1.94e-16
home-cell minus core-centred sum (hartree): 5.17e-18
6-bohr symmetric cutoff: error 6.744e-03 hartree, defect 2.78e-17 hartree
6-bohr bra, full ket: defect 1.017e-03 hartree
wrong bra phase, defect at Gamma, b1/2, general k (hartree): 1.11e-16 2.11e-17 8.25e-02
overlap exponential-factor screen 1e-08: local loss 1.42e-07, semilocal loss 9.00e-04 hartree
opposite s pair: a=b=0.5, zeta=0.4 bohr^-2, D=4.0 bohr
pair overlap (dimensionless): 1.125e-07
pair local, P_0 at c=1 hartree (hartree): 6.794e-08, 5.463e-04
one-sided decay, a=0.15, zeta=0.4: measured 0.109091, formula 0.109091 bohr^-2
success
```
